# Permittivity and interlayer thickness from equivalent-thickness plots, with the intercept bias

Before a gate stack enters a calculation of its capacitance at a new film thickness, or of the gain from thinning its interlayer, one has to decide which permittivity and which interlayer thickness to put in. Both can be read from a straight line through measured equivalent thicknesses, provided that the films in the series share one permittivity and lie on identical interlayers of known permittivity. If the permittivity changes from film to film, the line may still look good while its intercept no longer belongs to the interlayer alone. The size of that error decides whether the two numbers may be used separately.

Consider a planar stack in which a high-k film of thickness $t$ and relative permittivity $k$ lies on an interlayer of thickness $t_{\rm IL}$ and relative permittivity $k_{\rm IL}$. Both layers are linear dielectrics without leakage. Let $C$ be the differential capacitance per area, $C=dQ/dV$, with $Q$ the gate charge per area and $V$ the gate voltage. The equivalent thickness is defined by

$$
E=\frac{k_{\rm ref}\,\varepsilon_0}{C},\qquad k_{\rm ref}=3.9 .
$$

It is the thickness of a single layer of permittivity $k_{\rm ref}$ that has the same capacitance. The value 3.9 is a convention, and says nothing about the actual interlayer. Thicknesses are given in nm.

Gauss's law gives the displacement, counted positive from gate to substrate, as $Q$ in the film. If the interface between film and interlayer carries a fixed charge $\sigma$ per area, the displacement in the interlayer is $Q+\sigma$. The field in each layer is the displacement divided by $\varepsilon_0$ times the relative permittivity, so the voltage across the two layers is

$$
V_{\rm stack}=\frac{Q\,t}{\varepsilon_0 k}+\frac{(Q+\sigma)\,t_{\rm IL}}{\varepsilon_0 k_{\rm IL}} .
$$

Differentiation with respect to $Q$ at constant $\sigma$ removes the fixed charge, which therefore shifts the voltage across the two layers and leaves their capacitance unchanged. This holds as long as $\sigma$ does not respond to the bias. For the moment let the voltage across the semiconductor be left out, so that $1/C=dV_{\rm stack}/dQ$. Multiplication by $k_{\rm ref}\varepsilon_0$ then gives

$$
E=E_{\rm IL}+\frac{k_{\rm ref}}{k}\,t,\qquad
E_{\rm IL}=\frac{k_{\rm ref}}{k_{\rm IL}}\,t_{\rm IL}. \tag{1}
$$

If $k$ and the interlayer are the same in every sample, $E$ plotted against $t$ is a straight line with slope $s$ and intercept $b$, and

$$
k=\frac{k_{\rm ref}}{s},\qquad t_{\rm IL}=\frac{k_{\rm IL}}{k_{\rm ref}}\,b. \tag{2}
$$

The two results differ in standing. The slope gives the film permittivity without further input. The intercept gives the ratio $t_{\rm IL}/k_{\rm IL}$, and becomes a thickness when $k_{\rm IL}$ is known from elsewhere. An interlayer of 0.8 nm with permittivity 5 and one of 1.6 nm with permittivity 10 have the same ratio and produce the same plot.

The semiconductor must also be accounted for. Its surface potential changes by $dQ/C_s$, where $C_s$ is its differential capacitance per area. This adds $1/C_s$ to $1/C$, and hence $k_{\rm ref}\varepsilon_0/C_s$ to $E$. If $C_s$ is the same in all samples, the slope is unaffected and the whole term enters the intercept. Since $C_s$ generally depends on the charge in the semiconductor, samples with identical substrates should be compared at equal semiconductor charge. At a common gate voltage this charge changes with the film thickness, and the slope can be affected too. For $C_s=10\ \mu{\rm F/cm^2}$ the added term amounts to 0.345 nm. With $k_{\rm IL}=5$, equation (2) would turn this into $5\times0.345/3.9=0.44$ nm of interlayer that does not exist. From here on $E$ is taken to be free of this term.

Now let the permittivity depend on the film thickness. Each film is taken as uniform, but a film of total thickness $t$ has

$$
k(t)=k_0+a\,t . \tag{3}
$$

The coefficient $a$ is positive if thicker films have the higher permittivity. The law need hold only between the thinnest and the thickest film measured. Then $k_0$ is a parameter of the extrapolated law, and need not be the permittivity of any real film. I assume $k_0>0$, and $k(t)>0$ over the measured range. Equation (1) holds for each sample separately, so

$$
E(t)=E_{\rm IL}+\frac{k_{\rm ref}\,t}{k_0+a\,t}. \tag{4}
$$

Take two samples with thicknesses $t_1<t_2$, and write $k_i=k_0+a t_i$. The slope of the line through them needs the difference

$$
\frac{t_2}{k_2}-\frac{t_1}{k_1}=\frac{t_2k_1-t_1k_2}{k_1k_2}.
$$

In the numerator the terms with $a$ cancel:

$$
t_2(k_0+a t_1)-t_1(k_0+a t_2)=k_0(t_2-t_1).
$$

Multiplication by $k_{\rm ref}$ and division by $t_2-t_1$ give the slope, and with it the permittivity that equation (2) would report:

$$
s_{12}=\frac{k_{\rm ref}k_0}{k_1k_2},\qquad
k_{\rm app}=\frac{k_{\rm ref}}{s_{12}}=\frac{k_1k_2}{k_0}. \tag{5}
$$

For $a>0$ both $k_1/k_0$ and $k_2/k_0$ exceed one, so $k_{\rm app}$ is larger than the permittivity of either film. For $a<0$ it is smaller than both. The apparent value is thus not an average over the two films.

The intercept follows by going back from the first point to $t=0$:

$$
b_{12}=E(t_1)-s_{12}t_1
=E_{\rm IL}+\frac{k_{\rm ref}t_1}{k_1}\left(1-\frac{k_0}{k_2}\right).
$$

Since $k_2-k_0=a t_2$, the bracket equals $a t_2/k_2$. The intercept bias is therefore

$$
\Delta_{12}=b_{12}-E_{\rm IL}
=\frac{k_{\rm ref}\,a\,t_1t_2}{k_1k_2}. \tag{6}
$$

No expansion in $a$ has been made. The bias has the sign of $a$: a permittivity that rises with thickness makes the interlayer look too thick, by

$$
\delta t_{\rm IL}=\frac{k_{\rm IL}}{k_{\rm ref}}\,\Delta_{12}
=\frac{k_{\rm IL}\,a\,t_1t_2}{k_1k_2}.
$$

The physical origin is visible when the two thicknesses merge at $t$. The local slope is

$$
\frac{dE}{dt}=k_{\rm ref}\left(\frac{1}{k}-\frac{a t}{k^2}\right)=\frac{k_{\rm ref}k_0}{k^2}.
$$

The first term in the bracket is the cost of the added thickness. The second arises because, in this model, the thicker film has a different permittivity throughout its depth, not just in the added part. Equation (2) attributes the whole slope to the first term. Carried back over the distance $t$, the second term produces the tangent bias $k_{\rm ref}a t^2/k^2$, which is also the limit of equation (6).

Equation (6) shows how the choice of samples matters. The ratio $t/k(t)$ has the derivative $k_0/k^2>0$, so the magnitude of the bias grows with either thickness. Thin films give the smaller bias, which tends to $k_{\rm ref}a t_1t_2/k_0^2$ when $|a|t_i\ll k_0$. In the opposite limit, $a t_i\gg k_0$ with $a>0$, the bias tends to $k_{\rm ref}/a$. There $t/k$ no longer depends on $t$, and the line assigns the film's whole contribution to the intercept. A real film may leave the linear law long before that. If the permittivity is constant above some thickness, films taken from that range alone obey equation (1) again and have no bias.

With more than two samples the line is usually fitted by least squares. For $n$ samples of equal weight, the normal equations give the intercept

$$
b=\frac{\sum_i t_i^2\sum_j E_j-\sum_i t_i\sum_j t_jE_j}{n\sum_i t_i^2-\left(\sum_i t_i\right)^2}.
$$

The line through samples $i$ and $j$ alone has the intercept $b_{ij}=(t_jE_i-t_iE_j)/(t_j-t_i)$. Let $w_{ij}=(t_j-t_i)^2$. Then

$$
w_{ij}b_{ij}=t_j^2E_i+t_i^2E_j-t_it_j(E_i+E_j).
$$

The sum over all $i$ and $j$ counts each pair twice and gives twice the numerator of $b$. In the same way, the sum of $w_{ij}=t_i^2+t_j^2-2t_it_j$ gives twice the denominator. The fitted intercept is therefore the average of all pair intercepts with weights $w_{ij}$. Each of these is $E_{\rm IL}$ plus a bias of the form (6), so

$$
\Delta_{\rm LS}=k_{\rm ref}\,a\,
\frac{\sum_{i<j}w_{ij}\,t_it_j/(k_ik_j)}{\sum_{i<j}w_{ij}}. \tag{7}
$$

All weights are positive, so the biases of different pairs cannot cancel. More samples of the same kind reduce random scatter, but do not remove this error.

As an example with round model parameters, take $t_{\rm IL}=0.8$ nm, $k_{\rm IL}=5$, $k_0=16$ and $a=1$ per nm. The true interlayer contribution is $E_{\rm IL}=3.9\times0.8/5=0.624$ nm. Films of 2, 3, 4, 5 and 6 nm have permittivities from 18 to 22, and equivalent thicknesses of 1.0573, 1.2398, 1.4040, 1.5526 and 1.6876 nm. These values come from a numerical solution of the Poisson equation, with the capacitance taken from the change of gate charge with voltage. In tests with both signs of $a$ and unevenly spaced thicknesses, such solutions agreed with equations (5) to (7).

The line through the first and last points has the slope $(1.6876-1.0573)/4=0.1576$ and the intercept 0.742 nm. Equation (6) gives the same excess over 0.624 nm:

$$
\Delta=\frac{3.9\times1\times2\times6}{18\times22}\ {\rm nm}=0.118\ {\rm nm}.
$$

The apparent permittivity is $18\times22/16=24.75$, although no film in the series exceeds 22. The apparent interlayer thickness is $5\times0.742/3.9=0.95$ nm, which is 19% above the true 0.8 nm.

For the least-squares line through all five points, the pairs can be grouped by spacing. The sums of $t_it_j/(k_ik_j)$ for spacings of 1, 2, 3 and 4 nm are 0.1617, 0.1144, 0.0695 and 0.0303 nm². With the weights 1, 4, 9 and 16, and a total weight of $4\times1+3\times4+2\times9+16=50$, equation (7) gives

$$
\Delta_{\rm LS}=3.9\times\frac{0.1617+0.4574+0.6257+0.4848}{50}\ {\rm nm}=0.135\ {\rm nm}.
$$

The direct fit gives the same value. Its apparent permittivity is 24.8 and its apparent interlayer thickness 0.97 nm, 22% too large.

The plot gives little warning. The squared correlation coefficient is 0.9965, and the largest residual is 0.016 nm, about one eighth of the intercept bias. The residual measures the curvature inside the measured range, whereas the intercept lies outside it. Differentiating the local slope once more gives $d^2E/dt^2=-2k_{\rm ref}k_0a/k^3$, which is $-0.0156$ per nm at 4 nm. Such a weak bend is easily lost in scatter of a few hundredths of a nanometre.

The fitted line remains useful for interpolation, because its two errors compensate. With the end-point values, the 2 nm film would contribute $3.9\times2/24.75=0.315$ nm instead of the true $3.9\times2/18=0.433$ nm. The deficit of 0.118 nm is what the intercept has in excess. The compensation is lost when one of the two numbers is used without the other. Removing the interlayer altogether, with the film unchanged, would lower $E$ by 0.624 nm and not by the 0.742 nm that the intercept suggests.

If the linear law (3) is accepted, three thicknesses suffice to remove the bias. By equation (5), the ratio of successive slopes is

$$
r=\frac{s_{12}}{s_{23}}=\frac{k_3}{k_1}=\frac{1+\beta t_3}{1+\beta t_1},\qquad \beta=\frac{a}{k_0}.
$$

Multiplying out gives $r+r\beta t_1=1+\beta t_3$, and therefore

$$
\beta=\frac{r-1}{t_3-r t_1},\qquad
k_0=\frac{k_{\rm ref}}{s_{12}(1+\beta t_1)(1+\beta t_2)}. \tag{8}
$$

The second relation is the slope in equation (5) with $k_i=k_0(1+\beta t_i)$. The denominator of $\beta$ cannot vanish under the stated conditions, since $t_3-r t_1=(t_3k_1-t_1k_3)/k_1=k_0(t_3-t_1)/k_1>0$. Equation (4) then yields $E_{\rm IL}$ from any one sample.

For the films of 2, 4 and 6 nm the slopes, from unrounded equivalent thicknesses, are 0.17333 and 0.14182, so $r=1.2222$ and $\beta=0.2222/(6-2.4444)=0.0625$ per nm. This returns $k_0=16.0$, $a=1.00$ per nm and $E_{\rm IL}=1.0573-0.4333=0.624$ nm.

The agreement is that of error-free data generated from the same law. An error of $+0.01$ nm in the equivalent thickness of the 4 nm film changes the result to $k_0=13.7$, $a=1.22$ per nm and $E_{\rm IL}=0.573$ nm. An error of $-0.01$ nm gives 18.5, 0.73 per nm and 0.667 nm. The interlayer term thus moves by four to five times the error, because the correction rests on a small difference of slopes. In this example the shift is still less than half of the end-point bias. Three points leave nothing over to check the linear law itself, for which a fourth thickness is needed.

The phrase "permittivity varies linearly with thickness" can also describe another situation, in which the permittivity varies with position inside every film and the part already grown does not change. Let $k(z)=k_0+g z$, with $z$ measured from the side where growth began. The displacement is uniform through the film, so the contributions $dz/k(z)$ add:

$$
E(t)=E_{\rm IL}+k_{\rm ref}\int_0^t\frac{dz}{k_0+g z}
=E_{\rm IL}+\frac{k_{\rm ref}}{g}\ln\left(1+\frac{g t}{k_0}\right). \tag{9}
$$

Here the local slope is $k_{\rm ref}/k(t)$, and gives the true permittivity of the material added last. The intercept is still biased. How the bias compares with that of equation (6) depends on the strength of the gradient. For weak variation the film terms of equations (4) and (9) are

$$
\frac{t}{k_0+a t}\simeq\frac{t}{k_0}-\frac{a t^2}{k_0^2},\qquad
\frac{1}{g}\ln\left(1+\frac{g t}{k_0}\right)\simeq\frac{t}{k_0}-\frac{g t^2}{2k_0^2}.
$$

A term $-c t^2$ contributes $(-c t_1^2t_2+c t_2^2t_1)/(t_2-t_1)=c\,t_1t_2$ to the two-point intercept. For $g=a$ the graded film therefore has half the bias to first order. The numerical ratio is 0.501 at a gradient of 0.01 per nm. At 1 per nm, where higher orders count, the end-point biases are 0.068 and 0.118 nm, a ratio of 0.58.

The two descriptions do not conflict. Once the interlayer term is known and subtracted, a capacitance measurement on one film yields its effective permittivity, $t$ divided by $\int_0^t dz/k(z)$, which for a weak gradient is $k_0+g t/2$. If $a$ in equation (6) is the measured rate of change of this effective permittivity, the internal gradient is already included, and no further factor of one half applies. If instead $g$ comes from a depth profile of the material, equation (9) is the one to use. The numerical output lists the values for both cases.

## Numbers as computed

```
reference relative permittivity: 3.9
interlayer thickness: 0.800 nm
interlayer relative permittivity: 5.0
k0: 16.0
a: 1.0 per nm
true interlayer equivalent thickness: 0.6240 nm
film 2 nm: k = 18.0, E = 1.0573 nm, C = 3.266 uF/cm^2
film 3 nm: k = 19.0, E = 1.2398 nm, C = 2.785 uF/cm^2
film 4 nm: k = 20.0, E = 1.4040 nm, C = 2.459 uF/cm^2
film 5 nm: k = 21.0, E = 1.5526 nm, C = 2.224 uF/cm^2
film 6 nm: k = 22.0, E = 1.6876 nm, C = 2.046 uF/cm^2
end-point line, slope: 0.15758
end-point line, intercept: 0.7422 nm
end-point line, intercept bias: 0.1182 nm
end-point line, apparent permittivity: 24.75
end-point line, interlayer: 0.9515 nm
least squares, slope: 0.15734
least squares, intercept: 0.7589 nm
least squares, intercept bias: 0.1349 nm
bias from pair-average formula: 0.1349 nm
least squares, apparent permittivity: 24.79
least squares, interlayer: 0.9730 nm
least squares, largest residual: 0.0163 nm
least squares, R squared: 0.99649
tangent bias at 4 nm: 0.1560 nm
three-point (2, 4, 6 nm) k0: 16.000
three-point a: 1.000 per nm
three-point interlayer E: 0.6240 nm
error put on E of the 4 nm film: 0.01 nm
plus error: k0 = 13.66, a = 1.222 per nm, interlayer E = 0.5731 nm
minus error: k0 = 18.54, a = 0.733 per nm, interlayer E = 0.6674 nm
position-graded film, end-point bias: 0.0680 nm
weak gradient for bias ratio: 0.01 per nm
bias ratio graded/uniform, weak gradient: 0.5008
semiconductor capacitance: 10.0 uF/cm^2
intercept shift from semiconductor: 0.3453 nm
```
